# Appendix: the large-gradient tail of $F_x$ and the collapse of an electron gas to two dimensions

Anyone who codes a semilocal exchange functional must decide what the enhancement factor $F_x(s)$ does at large reduced gradient $s$: saturate, as in PBE, grow, as in B88, or fall, and if so how fast. For the infinite-barrier well treated here, the choice decides whether the exchange energy stays finite as the layer narrows (Section 6 treats other profiles). The exact exchange energy per electron tends to a finite, nonzero limit. A GGA without narrow spikes in $F_x$ stays bounded on the model treated here if and only if $F_x=O(s^{-1/2})$. Any faster decay sends the energy to zero, so among tails for which $s^{1/2}F_x$ has a limit, a finite nonzero energy selects $F_x\to c\,s^{-1/2}$ with $c>0$.

## 1. Conventions and model

Units are Gaussian. The density is spin-unpolarised, and $\varepsilon=E_x/N$ is the exchange energy per electron. A GGA is

$$E_x=\int n\,\varepsilon_x^{\rm unif}F_x(s)\,d^3r,\qquad \varepsilon_x^{\rm unif}=-\frac{3e^2k}{4\pi},\quad k=(3\pi^2n)^{1/3},\quad s=\frac{|\nabla n|}{2kn}.$$

$F_x$ is assumed non-negative and bounded on every bounded interval of $s$. One-dimensional nonuniform scaling is $n_\lambda(x,y,z)=\lambda\,n(\lambda x,y,z)$. It conserves the number of electrons per unit area, since $\int\lambda n(\lambda x)\,dx=\int n\,dx$.

Non-interacting electrons move freely in the plane $\boldsymbol\rho=(y,z)$ of area $A$ and are held by infinite walls at $x=0$ and $x=L$. The orbitals of the lowest subband are

$$\psi_{\mathbf k}=\phi(x)\,\frac{e^{i\mathbf k\cdot\boldsymbol\rho}}{\sqrt A},\qquad \phi=\sqrt{2/L}\,\sin\theta,\qquad \theta=\frac{\pi x}{L}.$$

Filling the disc $|\mathbf k|<k_F$ with two spins gives the areal density $n_2=2\pi k_F^2/(2\pi)^2=k_F^2/2\pi$ and the density $n(x)=(2n_2/L)\sin^2\theta$. The subband edges lie at $j^2\pi^2\hbar^2/2mL^2$, so the second subband is empty when $\hbar^2k_F^2/2m<3\pi^2\hbar^2/2mL^2$, that is for $L<L_{\max}=\sqrt3\,\pi/k_F$. Above $L_{\max}$ this determinant is no longer the ground state, and the exact-exchange formulas below do not apply.

Scaling the density of width $L_0$ gives $(2n_2\lambda/L_0)\sin^2(\pi\lambda x/L_0)$, the same model with $L=L_0/\lambda$ and the same $k_F$. For $L_0<L_{\max}$ and $\lambda\ge1$ the determinant is still a non-interacting ground state, hence the Kohn-Sham determinant of $n_\lambda$, and its exchange energy is the exact $E_x[n_\lambda]$.

## 2. Exact exchange

For a determinant, exchange couples equal spins only:

$$E_x=-\frac{e^2}{2}\sum_\sigma\sum_{\mathbf k,\mathbf k'}\iint\frac{\psi^*_{\mathbf k}(\mathbf r)\psi_{\mathbf k'}(\mathbf r)\psi^*_{\mathbf k'}(\mathbf r')\psi_{\mathbf k}(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

The orbital product is $\phi^2(x)\phi^2(x')e^{-i\mathbf q\cdot(\boldsymbol\rho-\boldsymbol\rho')}/A^2$ with $\mathbf q=\mathbf k-\mathbf k'$. One in-plane integral gives $A$, and the other is the planar Fourier transform of the Coulomb kernel at separation $X=x-x'$. Since the three-dimensional transform of $1/r$ is $4\pi/Q^2$, the planar one is the inverse transform over the normal component $Q_x$, evaluated by the residue at $Q_x=\pm iq$:

$$\int\frac{dQ_x}{2\pi}\frac{4\pi e^{iQ_xX}}{q^2+Q_x^2}=\frac{2\pi}{q}e^{-q|X|}.$$

Each term is therefore $v(q)/A$ with

$$v(q)=\frac{2\pi e^2}{q}f(qL),\qquad f(u)=\int_0^1\!\!\int_0^1p(\xi)\,p(\xi')\,e^{-u|\xi-\xi'|}\,d\xi\,d\xi',\qquad p(\xi)=2\sin^2\pi\xi .$$

The spin sum cancels the factor $\tfrac12$, and each $\sum_{\mathbf k}$ becomes $A\int d^2k/(2\pi)^2$. At fixed $\mathbf q$ the pairs with both momenta occupied fill the lens where two Fermi discs displaced by $q$ overlap. With $y=q/2k_F=\cos\beta$, each half of the lens is a sector of area $k_F^2\beta$ minus a triangle of area $k_F^2\sin\beta\cos\beta$, so the lens area is $2k_F^2\,\gamma(y)$ with $\gamma(y)=\arccos y-y\sqrt{1-y^2}$. Then

$$\frac{E_x}{A}=-\frac{1}{(2\pi)^4}\int_0^{2k_F}2\pi q\,dq\,\frac{2\pi e^2f}{q}\,2k_F^2\gamma=-\frac{e^2k_F^3}{\pi^2}\int_0^1f\gamma\,dy .$$

Division by $n_2=k_F^2/2\pi$ gives

$$\varepsilon^{\rm exact}=-\frac{2e^2k_F}{\pi}\int_0^1f(2k_FLy)\,\gamma(y)\,dy. \tag{1}$$

Because $p$ is normalised and $0<e^{-u|\xi-\xi'|}\le1$, we have $0<f\le1$ and $f\to1$ as $u\to0$. Integration by parts gives $\int_0^1\arccos y\,dy=1$, and $\int_0^1y\sqrt{1-y^2}\,dy=\tfrac13$, so $\int_0^1\gamma\,dy=\tfrac23$. Hence $|\varepsilon^{\rm exact}|\le 4e^2k_F/3\pi$ for every $L$, and by dominated convergence

$$\varepsilon^{\rm exact}\to-\frac{4}{3\pi}e^2k_F\qquad(\lambda\to\infty). \tag{2}$$

This is the exchange energy of the strictly two-dimensional gas. Its value uses no property of $\phi$ beyond normalisation. The physical reason is that the exchange hole keeps its in-plane extent $\sim1/k_F$, so flattening it cannot bring its charge arbitrarily close to the electron.

For code, $f$ has a closed form. Write $p=1-\cos b\xi$ with $b=2\pi$, $D=u^2+b^2$ and $\mathcal E(\xi)=e^{-u\xi}+e^{-u(1-\xi)}$. Splitting the inner integral at $\xi'=\xi$ gives $\int_0^1e^{-u|\xi-\xi'|}d\xi'=(2-\mathcal E)/u$. The two pieces of the cosine integral are $[u\cos b\xi+b\sin b\xi-ue^{-u\xi}]/D$ and $[u\cos b\xi-b\sin b\xi-ue^{-u(1-\xi)}]/D$. Using $1/u-u/D=b^2/uD$, the inner integral is $2/u-2u\cos(b\xi)/D-\mathcal E\,b^2/uD$. The outer integral needs $\int p=1$, $\int p\cos b\xi=-\tfrac12$ and $\int p\,\mathcal E=2(1-e^{-u})\,b^2/uD$, so that

$$f(u)=\frac2u+\frac{u}{u^2+4\pi^2}-\frac{32\pi^4(1-e^{-u})}{u^2(u^2+4\pi^2)^2}.$$

For small $u$ the last term is $-(2/u-1+u/3)(1-2u^2/b^2)$ and the second is $u/b^2$. The $2/u$ terms cancel, leaving $f=1-c_1u+O(u^2)$ with $c_1=\tfrac13-5/4\pi^2=0.206682$. The cancellation loses digits, so the series should replace the closed form at small $u$. With $y=\cos\beta$, $\int_0^1y\arccos y\,dy=\tfrac12\int_0^{\pi/2}\beta\sin2\beta\,d\beta=\pi/8$ and $\int_0^1y^2\sqrt{1-y^2}\,dy=\pi/16$, so $\int y\gamma\,dy=\pi/16$, and (1) becomes

$$\varepsilon^{\rm exact}=-e^2k_F\left[\frac4{3\pi}-\frac{c_1}{4}k_FL+O(k_F^2L^2)\right]. \tag{3}$$

## 3. The GGA as a one-parameter integral

The local wave number is $k=k_0\sin^{2/3}\theta$ with $k_0^3=3\pi^2\cdot2n_2/L=3\pi k_F^2/L$. The logarithmic derivative is $|n'|/n=(2\pi/L)|\cos\theta|/\sin\theta$. With $\delta=\pi/2-\theta$, the angle from the centre of the well, taken on the half $0\le\delta<\pi/2$,

$$s=s_0\,t,\qquad t=\frac{\sin\delta}{\cos^{5/3}\delta},\qquad s_0=\frac{\pi}{Lk_0}=\left(\frac{\pi^2}{3}\right)^{1/3}(k_FL)^{-2/3}.$$

The last form follows from $s_0^3=\pi^3/(L^3k_0^3)=\pi^2/(3k_F^2L^2)$. Thus $s_0\propto\lambda^{2/3}$: the gradient grows as $\lambda^2$ and $kn$ as $\lambda^{4/3}$. Substituting $1/L=k_0s_0/\pi$ into $k_0^3=3\pi k_F^2/L$ gives $k_0=\sqrt3\,k_Fs_0^{1/2}\propto\lambda^{1/3}$. Since $n\,dx/n_2=(2/\pi)\sin^2\theta\,d\theta$,

$$\varepsilon=-\frac{3e^2k_0}{4\pi}\frac2\pi\int_0^\pi\sin^{8/3}\theta\,F_x\,d\theta=-\frac{3\sqrt3}{2\pi^2}e^2k_F\;s_0^{1/2}I(s_0), \tag{4}$$

$$I(s_0)=2\int_0^{\pi/2}\cos^{8/3}\delta\;F_x(s_0t)\,d\delta .$$

The factor 2 counts the two halves of the well. The prefactor $s_0^{1/2}$ diverges, so $\varepsilon$ is bounded exactly when $I=O(s_0^{-1/2})$.

The variable $t$ rises monotonically from $0$ to $\infty$, with $dt/d\delta=\cos^{-2/3}\delta+\tfrac53\sin^2\delta\cos^{-8/3}\delta=\cos^{-8/3}\delta\,(1+\tfrac23\sin^2\delta)$. Changing variable,

$$I=\int_0^\infty w(t)F_x(s_0t)\,dt,\qquad w=\frac{2\cos^{16/3}\delta}{1+\frac23\sin^2\delta}.$$

The weight is continuous and positive, with $w(0)=2$. From $\cos^{5/3}\delta=\sin\delta/t\le1/t$ follows $w\le2\min(1,t^{-16/5})$. Its moments come from $2\int_0^{\pi/2}\sin^{2\mu-1}\delta\cos^{2\nu-1}\delta\,d\delta=B(\mu,\nu)$:

$$B_a\equiv\int_0^\infty w\,t^{-a}dt=2\int_0^{\pi/2}\sin^{-a}\delta\,\cos^{(8+5a)/3}\delta\,d\delta=B\!\left(\frac{1-a}2,\frac{11+5a}6\right), \tag{5}$$

which converges for $-\tfrac{11}5<a<1$. In particular $B_0=B(11/6,1/2)=1.400314$ and $B_{1/2}=B(9/4,1/4)=3.090124$.

## 4. Necessity, sufficiency and the limit

**Necessity.** Assume there is an $\eta>0$ such that $F_x(ts)\ge\eta F_x(s)$ for all $t\in[\tfrac12,1]$ and all large $s$. A tail that decreases has $\eta=1$, and one that grows as $s^r$ has $\eta=2^{-r}$, so the usual functionals qualify. Since the integrand is non-negative, keeping only $t\in[\tfrac12,1]$ gives

$$s_0^{1/2}I(s_0)\ \ge\ \eta\,W\,s_0^{1/2}F_x(s_0),\qquad W=\int_{1/2}^1w\,dt=0.32859 .$$

As $\lambda$ grows, $s_0$ runs through all large values. A bounded $\varepsilon$ therefore forces $s^{1/2}F_x(s)$ to be bounded.

The assumption cannot be dropped, because (4) constrains only an average of $F_x$. Let $F_x=1$ on the intervals $[2^j,2^j+2^{j/2}]$, $j=0,1,\dots$, and zero elsewhere, so that $F_x$ does not decay. Spike $j$ starts at $t_j=2^j/s_0$ and has width $2^{j/2}/s_0$ in $t$. The bound on $w$ is non-increasing, so the spike adds at most $2t_j^{1/2}\min(1,t_j^{-16/5})$ to $s_0^{1/2}I$. The terms with $t_j\le1$ are bounded by a geometric series of ratio $2^{-1/2}$, and those with $t_j>1$ by one of ratio $2^{-2.7}$. Hence $s_0^{1/2}I\le2[(1-2^{-1/2})^{-1}+(1-2^{-2.7})^{-1}]=9.1922$. Direct evaluation gives 3.8347, 4.3954, 4.4518 and 4.4575 at $s_0=10^2,10^4,10^6,10^8$.

**Sufficiency.** Suppose $F_x\le Cs^{-1/2}$ for $s>S$ and $F_x\le M$ for $s\le S$. Then $F_x\le C's^{-1/2}$ everywhere with $C'=\max(C,M\sqrt S)$, and $s_0^{1/2}I\le C'B_{1/2}$. The centre of the well, where $s=0$ and $F_x$ is near its uniform value for every $\lambda$, does no harm: the region $s\lesssim1$ has width $\delta\sim1/s_0$ and contributes $s_0^{1/2}\cdot s_0^{-1}\to0$.

**Limit.** Suppose $s^{1/2}F_x\to c$. Write $s_0^{1/2}I=\int w\,t^{-1/2}\,[(s_0t)^{1/2}F_x(s_0t)]\,dt$. The bracket is bounded by $C'$ and tends to $c$ for each $t>0$, and $wt^{-1/2}$ is integrable, so dominated convergence gives

$$\varepsilon\to-\frac{3\sqrt3}{2\pi^2}B\!\left(\tfrac94,\tfrac14\right)c\;e^2k_F=-0.813445\,c\;e^2k_F. \tag{6}$$

Faster decay is the case $c=0$ and gives $\varepsilon\to0$. For an $F_x$ that meets the assumption made under Necessity, finiteness alone thus demands decay at least as fast as $s^{-1/2}$; it is the nonzero limit (2) that excludes faster decay. Equating (6) with (2),

$$c^*=\frac{8\pi}{9\sqrt3\,B(9/4,1/4)}=\frac{0.424413}{0.813445}=0.521748 .$$

If $s^{1/2}F_x$ is bounded but oscillates, $\varepsilon$ is bounded but need not converge.

## 5. Rates for power-law tails

Let $F_x\sim cs^{-a}$ with $-\tfrac{11}5<a<1$. Subtract the tail, use (5), and set $s=s_0t$ in the remainder:

$$I-cB_as_0^{-a}=\frac1{s_0}\int_0^\infty w(s/s_0)\,[F_x-cs^{-a}]\,ds\ \approx\ \frac{2K}{s_0},\qquad K=\int_0^\infty[F_x-cs^{-a}]\,ds. \tag{7}$$

The last step is dominated convergence with $w\to w(0)=2$, valid when $K$ converges absolutely. Then $\varepsilon\propto s_0^{1/2-a}\propto\lambda^{(1-2a)/3}$, with relative correction $\propto s_0^{-(1-a)}$. For the model $F_x=(1+s^2)^{-a/2}$ at $s_0=10^6$, $s_0^aI$ equals 1.92210, 3.08773 and 6.68526 for $a=0.25,0.5,0.75$, against $B_a=1.92213$, 3.09012 and 6.89138, and the gap widens with $a$ as predicted.

For $a>1$, $F_x$ itself is integrable, nothing is subtracted, and $I\approx(2/s_0)\int_0^\infty F_x\,ds$. The centre dominates and $\varepsilon\propto\lambda^{-1/3}$ for every $a>1$. The law $\lambda^{(1-2a)/3}$ does not extend to this range, because the moment $B_a$ in (5) diverges at $t=0$ for $a\ge1$. For $a=1$ the range $1/s_0<t<1$ gives $I\approx(2c/s_0)\ln s_0$.

LDA has $I=B_0$ exactly and diverges as $\lambda^{1/3}$. PBE saturates at $F_x=1.804$, so it diverges 1.804 times as strongly; an upper bound on $F_x$ of the Lieb-Oxford type gives no protection. B88 has $F_x\propto s/\ln s$ and diverges as $s_0^{3/2}/\ln s_0\propto\lambda/\ln\lambda$. PW91 has $F_x\propto s^{-2}$ and vanishes as $\lambda^{-1/3}$. The Q2D GGA has an $s^{-1/2}$ tail. The computed slopes $d\ln|\varepsilon|/d\ln\lambda$ between $\lambda=10^7$ and $10^8$ are 0.3333 (LDA), 0.3334 (PBE), 0.9511 (B88, reduced below 1 by the logarithm), $-0.3332$ (PW91) and $-0.0008$ (Q2D).

## 6. Dependence on the profile

The exponent survives a change of well shape under a condition, and the coefficient does not. Let $n=n_2P(x)$ with $\int P\,dx=1$, and insert $F_x=c\,(2kn/|n'|)^{1/2}$ in the GGA. With $k^{3/2}=\sqrt3\,\pi n^{1/2}$ the energy density is $-(3\sqrt6/4)\,ce^2n^2|n'|^{-1/2}$. Dividing its integral by $n_2$ and using $n_2^{1/2}=k_F/\sqrt{2\pi}$,

$$\varepsilon\to-\frac{3\sqrt3}{4\sqrt\pi}\,c\,e^2k_F\,Q,\qquad Q=\int P^2|P'|^{-1/2}dx .$$

Under $P\to\lambda P(\lambda x)$, $Q$ acquires $\lambda^2\cdot\lambda^{-1}\cdot\lambda^{-1}=1$, which is why the power is $-\tfrac12$ for any shape with finite $Q$. For the infinite barrier, taking $L=\pi$, $P=(2/\pi)\sin^2\theta$ gives $Q=2\pi^{-3/2}B_{1/2}$ and (6) returns. As long as only one subband is filled, the exact limit (2) is independent of $P$. $Q$ is not, so $c^*$ belongs to the infinite-barrier well, and no single coefficient of an $s^{-1/2}$ tail reproduces (2) for all such wells. Sufficiency also needs $Q<\infty$. If $P'$ vanishes as $|x-x_0|^r$ at a point $x_0$ where $P>0$, be it a maximum or a flat shoulder, the region $s\lesssim1$ around it holds a fraction $\lambda^{-2/3r}$ of the electrons and contributes $\lambda^{1/3-2/3r}$. This diverges for $r>2$ whatever the tail, as for a quartic or flat top, and $Q$ diverges logarithmically at $r=2$.

## 7. Meta-GGAs

A meta-GGA has $F_x(s,\alpha)$ with $\alpha=(\tau-\tau_W)/\tau^{\rm unif}$, $\tau=(\hbar^2/2m)\sum|\nabla\psi|^2$ over occupied spin orbitals, $\tau_W=\hbar^2|\nabla n|^2/8mn$ and $\tau^{\rm unif}=\tfrac3{10}(\hbar^2k^2/m)\,n$. Here $|\nabla\psi_{\mathbf k}|^2=(\phi'^2+|\mathbf k|^2\phi^2)/A$. The first term sums to $\hbar^2n_2\phi'^2/2m$, which equals $\tau_W$ for $n=n_2\phi^2$. The mean of $|\mathbf k|^2$ over the disc is $k_F^2/2$, so $\tau-\tau_W=n\hbar^2k_F^2/4m$. With $k^2=3k_F^2s_0\sin^{4/3}\theta$,

$$\alpha=\frac{5k_F^2}{6k^2}=\frac{5}{18\,s_0\sin^{4/3}\theta}.$$

At every interior point $\alpha\to0$, so the condition falls on $F_x(s,\alpha\to0)$, provided $|F_x|\le C's^{-1/2}$ holds uniformly in $\alpha$ to control the walls, where $\alpha$ is large. SCAN has this structure: a bounded factor, equal to 1.174 at $\alpha=0$, multiplies $g(s)=1-\exp(-4.9479\,s^{-1/2})$, and $1-e^{-z}\le z$ supplies the uniform bound. Equation (6) applies with $c=1.174\times4.9479=5.8088=11.133\,c^*$. The limit is finite and about eleven times too negative. The next term of $g$ is proportional to $-1/s$, the $a=1$ case, so the limit is approached from smaller $|\varepsilon|$ with a relative correction $\propto s_0^{-1/2}\ln s_0$.

In code, the quadrature in $\delta$ must be graded to resolve $\delta\sim1/s_0$, and $g$ should be evaluated with an `expm1` routine. Since $\tau_W/\tau^{\rm unif}=5s^2/3$, forming $\tau-\tau_W$ by subtraction puts noise of order $s^2$ times the machine precision into $\alpha$; at very large $s_0$ the analytic $\alpha$ must be used.

## 8. Worked example

The chosen inputs are $n_2=1.2\times10^{15}\ {\rm cm^{-2}}$, with the free-electron mass, and $L_0=6.0\times10^{-8}$ cm. Then $k_F=\sqrt{2\pi n_2}=8.68322\times10^7\ {\rm cm^{-1}}$, $L_{\max}=6.2666\times10^{-8}$ cm and $k_FL_0=5.2099$. The Fermi energy, 2.8727 eV, lies below the subband gap, 3.1336 eV. The energy unit is $e^2k_F=12.5035$ eV, the limit (2) is $-0.424413\times12.5035=-5.3067$ eV, and the prefactor of (4) is $0.263240\times12.5035=3.2914$ eV. Energies per electron are in eV.

| $\lambda$ | $s_0$ | exact | LDA | PBE | B88 |
|---|---|---|---|---|---|
| $1$ | 0.49489 | −3.3668 | −3.242 | −3.375 | −3.403 |
| $10$ | 2.2971 | −4.9934 | −6.985 | −8.638 | −9.527 |
| $10^2$ | 10.662 | −5.2732 | −15.05 | −23.52 | −41.73 |
| $10^4$ | 229.71 | −5.3063 | −69.85 | −125 | −1977 |
| $10^6$ | 4948.9 | −5.3067 | −324.2 | −584.7 | $-1.399\times10^5$ |

| $\lambda$ | central $\alpha$ | PW91 | Q2D | SCAN |
|---|---|---|---|---|
| $1$ | 0.5613 | −3.377 | −3.263 | −3.423 |
| $10$ | 0.1209 | −8.404 | −6.205 | −7.898 |
| $10^2$ | 0.02605 | −17.03 | −6.586 | −15.43 |
| $10^4$ | 0.001209 | −8.557 | −5.506 | −35.88 |
| $10^6$ | $5.613\times10^{-5}$ | −1.924 | −5.347 | −50.28 |

At $\lambda=100$, $k_FL=0.052099$, and (3) gives $-12.5035\,(0.424413-0.002692)=-5.2730$ eV against $-5.2732$ eV from (1). For LDA, (4) gives $-3.2914\times\sqrt{10.662}\times1.400314=-15.05$ eV.

At $\lambda=10^6$, $\sqrt{s_0}=70.348$. PBE is near $1.804\times(-324.2)=-584.9$ eV. For Q2D, $c=0.52170$ and $K=0.4387$, and (7) gives $s_0^{1/2}I=0.52170\times3.090124+2\times0.4387/70.348=1.61212+0.01247=1.62459$, so $\varepsilon=-5.347$ eV, as tabulated. Its limit is $-5.3062$ eV and differs from $-5.3067$ eV through the rounding of $c^*$ to four digits. For PW91, $\int F_x\,ds=20.606$ gives $-3.2914\times2\times20.606/70.348=-1.928$ eV against $-1.924$ eV; the remainder in $I$ is $s_0^{-1}\int[w(s/s_0)-2]F_x\,ds$. Since $w-2=O(t^2)$ at small $t$, it is fixed by the tail $cs^{-2}$ and tends to $(c/s_0^2)\int_0^\infty(w-2)\,t^{-2}dt$, which converges at both ends, is negative, and is of order $1/s_0$ relative to the leading term. The SCAN limit is $-0.813445\times5.8088\times12.5035=-59.081$ eV, of which $-50.28$ eV is 85%.

The tables show how little the asymptotic condition controls at moderate compression. The exact energy is within 1% of its limit at $\lambda=100$, where SCAN is slightly more negative than LDA and nearly three times the exact value. Q2D is not monotonic: at $\lambda=100$ it is 25% too negative, and it returns only as $s_0^{-1/2}$. PW91 follows PBE at first, turns over, and passes through the exact value between $\lambda=10^4$ and $10^6$ on its way to zero, so agreement at a single width proves nothing about a tail. Since $w$ falls off beyond $t\approx1$ and approaches a $t^{-16/5}$ decay at large $t$, the energy samples mainly $s\lesssim s_0$ when $F_x$ is constant or non-increasing, and also for PBE; that is $s\lesssim10$ for $\lambda\lesssim100$. For the growing $F_x$ of B88, larger $s$ contributes a comparable share. When $K$ converges, the tail coefficient can take over only once $2|K|/\sqrt{s_0}\ll cB_{1/2}$.

## 9. What the numerical check tests

The program below obtains the subband gap and the density by diagonalising a finite-difference well, and the mean of $|\mathbf k|^2$ by a lattice sum. It computes exact exchange in real space from the density matrix, whose in-plane factor is $2J_1(k_F\rho)/(k_F\rho)$, and compares it with (1); both give $-0.2692711\,e^2k_F$ at $L_0$. It also tests the closed form of $f$ and the expansion (3). The functionals are evaluated by libxc on the actual $n_\lambda(x)$, with gradients by complex-step differentiation, and compared with (4), (7) and the $\alpha=0$ form of SCAN. The derived $c^*$ is compared with the large-$s$ tail of the libxc Q2D functional, and the necessity inequality and the spike bound are evaluated directly.

## What the check program prints

The program is published apart. Its output:

```
e = 4.803205e-10 statC, a0 = 5.291772e-09 cm
input n2 = 1.200e+15 cm^-2, L0 = 6.000e-08 cm
kF = 8.68322e+07 cm^-1, rs2D = 3.0777 a0
Lmax = 6.2666e-08 cm, kF*L0 = 5.2099
E_F = 2.8727 eV, subband gap at L0 = 3.1336 eV
e^2 kF = 12.5035 eV
c1 = 0.206682; 4/(3 pi) = 0.424413
exact at L0: momentum -0.2692711, real -0.2692711 e^2 kF
exact 2D limit = -5.3067 eV
3 sqrt3/(2 pi^2) = 0.263240, B(11/6,1/2) = 1.400314
B(9/4,1/4) = 3.090124, product = 0.813445, c* = 0.521748
model a=0.25: Beta = 1.92213, s0^a I(1e6) = 1.92210
model a=0.5: Beta = 3.09012, s0^a I(1e6) = 3.08773
model a=0.75: Beta = 6.89138, s0^a I(1e6) = 6.68526
Q2D: c = 0.52170, int(F - c s^-1/2) ds = 0.4387
Q2D limit = -5.3062 eV; PW91 int F ds = 20.606
dln|eps|/dln(lam), lam 1e7..1e8:
  LDA 0.3333, PBE 0.3334, B88 0.9511, PW91 -0.3332, Q2D -0.0008
W = 0.32859, spike bound on s0^(1/2) I = 9.1922
  spikes: s0 = 1e+02, s0^(1/2) I = 3.8347
  spikes: s0 = 1e+04, s0^(1/2) I = 4.3954
  spikes: s0 = 1e+06, s0^(1/2) I = 4.4518
  spikes: s0 = 1e+08, s0^(1/2) I = 4.4575
SCAN: c = 5.8088, c/c* = 11.133, limit = -59.081 eV
lam | L (cm) | s0 | alpha(centre) | exact eps (eV)
1e+00 | 6.0e-08 | 0.49489 | 0.5613 | -3.3668
1e+01 | 6.0e-09 | 2.2971 | 0.1209 | -4.9934
1e+02 | 6.0e-10 | 10.662 | 0.02605 | -5.2732
1e+04 | 6.0e-12 | 229.71 | 0.001209 | -5.3063
1e+06 | 6.0e-14 | 4948.9 | 5.613e-05 | -5.3067
lam | LDA | PBE | B88 | PW91 | Q2D | SCAN  (eps in eV)
1e+00 | -3.242 | -3.375 | -3.403 | -3.377 | -3.263 | -3.423
1e+01 | -6.985 | -8.638 | -9.527 | -8.404 | -6.205 | -7.898
1e+02 | -15.05 | -23.52 | -41.73 | -17.03 | -6.586 | -15.43
1e+04 | -69.85 | -125 | -1977 | -8.557 | -5.506 | -35.88
1e+06 | -324.2 | -584.7 | -1.399e+05 | -1.924 | -5.347 | -50.28
ALL CHECKS PASSED
```
